**Linear extrapolation of silicon carbide band gaps to 2H**

The program fits a least-squares line to rough measured gaps of 3C, 6H and 4H SiC against the hexagonality $h$, the fraction of bilayers whose two neighbours have the same lateral position. At $h=1$ the line gives 4.20 eV, which is 0.90 eV above the rough measured 2H gap of 3.3 eV. The program asserts that hexagonalities counted from the stacking letters agree with counts of close Si-C pairs in three-dimensional coordinates. It also asserts that the closed formulas for the line and its weights agree with numerical fits, and that the error bound agrees with refits at all corners of the error box. Rounding of the gaps leaves an excess between 0.68 and 1.12 eV. A further assertion confirms that the cubic X points project onto the hexagonal M points and not onto K; the valley energies themselves are not computed. With rough allowances for exciton binding and warming to 300 K added to the rounding error, the output shows a worst-case excess of 0.37 eV.

## Numerical check

```python
"""
Result under test: a least-squares line through the gaps of 3C, 6H and 4H SiC
against hexagonality h, extended to h = 1, lies far above the gap of 2H SiC.

h       fraction of Si-C bilayers whose two neighbours have equal lateral position
gap     low-temperature indirect band gap in eV, rough measured value to 0.1 eV
weights coefficients of the three fitted gaps in the extrapolated gap
excess  extrapolated gap minus measured 2H gap
"""
import itertools
import numpy as np
from scipy import constants as const

stackings = {"3C": "ABC", "6H": "ABCACB", "4H": "ABCB", "2H": "AB"}
gaps = {"3C": 2.4, "6H": 3.0, "4H": 3.3, "2H": 3.3}
fitted = ["3C", "6H", "4H"]
rounding = 0.05


def hexagonality(sequence):
    n = len(sequence)
    return sum(sequence[i - 1] == sequence[(i + 1) % n] for i in range(n)) / n


def pairs_per_silicon(sequence, distance):
    """Si-C pairs at a given distance, in bond lengths, from 3D coordinates."""
    n = len(sequence)
    a = np.sqrt(8 / 3)
    a1 = a * np.array([1.0, 0.0, 0.0])
    a2 = a * np.array([0.5, np.sqrt(3) / 2, 0.0])

    def site(layer):
        shift = "ABC".index(sequence[layer % n])
        return shift * (a1 + a2) / 3 + np.array([0, 0, 4 * layer / 3])

    count = 0
    for i in range(n):
        for j in range(i - 3, i + 4):
            for p, q in itertools.product(range(-3, 4), repeat=2):
                carbon = site(j) + np.array([0, 0, 1.0]) + p * a1 + q * a2
                count += abs(np.linalg.norm(carbon - site(i)) - distance) < 1e-8
    return count / n


# Hexagonality: letter counting against interatomic distances
hexag = {name: hexagonality(seq) for name, seq in stackings.items()}
for name, seq in stackings.items():
    assert pairs_per_silicon(seq, 1.0) == 4
    assert abs(pairs_per_silicon(seq, 5 / 3) - hexag[name]) < 1e-12

# Closed least-squares formulas
h = np.array([hexag[name] for name in fitted])
E = np.array([gaps[name] for name in fitted])
E_2H = gaps["2H"]
h_mean = h.mean()
spread = np.sum((h - h_mean) ** 2)
slope = np.sum((h - h_mean) * E) / spread
intercept = E.mean() - slope * h_mean
weights = 1 / 3 + (hexag["2H"] - h_mean) * (h - h_mean) / spread
predicted = weights @ E
excess = predicted - E_2H
max_residual = np.max(np.abs(E - intercept - slope * h))

# Numerical fits: the actual data, and unit vectors that are not collinear
numeric = np.polyfit(h, E, 1)
assert np.allclose(numeric, [slope, intercept], atol=1e-10)
assert abs(np.polyval(numeric, hexag["2H"]) - predicted) < 1e-10
unit_fits = np.polyfit(h, np.eye(3), 1)
assert np.allclose(unit_fits[0] * hexag["2H"] + unit_fits[1], weights, atol=1e-10)
assert np.allclose(weights, [-17 / 14, 9 / 14, 11 / 7], atol=1e-12)


def refitted_excess_range(error):
    """Smallest and largest excess over all corners of the error box."""
    values = []
    for signs in itertools.product([-1, 1], repeat=4):
        shift = error * np.array(signs)
        line = np.polyfit(h, E + shift[:3], 1)
        values.append(np.polyval(line, hexag["2H"]) - E_2H - shift[3])
    return min(values), max(values)


# Error bound: formula against refits
amplification = 1 + np.sum(np.abs(weights))
low, high = refitted_excess_range(rounding)
assert abs(low - (excess - amplification * rounding)) < 1e-10
assert abs(high - (excess + amplification * rounding)) < 1e-10
assert low > 0.6
error_to_cancel = excess / amplification
assert abs(refitted_excess_range(error_to_cancel)[0]) < 1e-10

# A shift common to all four gaps leaves the excess unchanged
common_line = np.polyfit(h, E - 0.3, 1)
common_excess = np.polyval(common_line, hexag["2H"]) - (E_2H - 0.3)
assert abs(common_excess - excess) < 1e-10

# Shorter extrapolation: 4H from 3C and 6H alone
inner_line = np.polyfit(h[:2], E[:2], 1)
inner_4H = np.polyval(inner_line, h[2])
inner_error = rounding * (abs(1 - h[2] / h[1]) + abs(h[2] / h[1]))
assert abs(inner_4H - E[2]) <= inner_error + rounding
last_slope = (E_2H - gaps["4H"]) / (hexag["2H"] - hexag["4H"])
last_slope_error = 2 * rounding / (hexag["2H"] - hexag["4H"])
assert last_slope + last_slope_error < slope

# In-plane valley positions: cubic X points projected along [111]
a_hex = 0.31
a_cubic = np.sqrt(2) * a_hex
t1 = a_cubic * np.array([1, -1, 0]) / 2
t2 = a_cubic * np.array([0, 1, -1]) / 2
normal = np.ones(3) / np.sqrt(3)
area = np.dot(normal, np.cross(t1, t2))
b1 = 2 * np.pi * np.cross(t2, normal) / area
b2 = 2 * np.pi * np.cross(normal, t1) / area
M_points = [b1 / 2, b2 / 2, (b1 + b2) / 2]
K_point = (b1 + b2) / 3
K_length = np.linalg.norm(K_point)
assert np.isclose(np.linalg.norm(K_point - b1), K_length)
assert np.isclose(np.linalg.norm(K_point - b2), K_length)


def distance_modulo_lattice(k, target):
    return min(np.linalg.norm(k - target + p * b1 + q * b2)
               for p, q in itertools.product(range(-3, 4), repeat=2))


X_to_M, X_to_K, X_lengths = [], [], []
for axis in np.eye(3):
    X = 2 * np.pi / a_cubic * axis
    X_plane = X - np.dot(X, normal) * normal
    X_lengths.append(np.linalg.norm(X_plane))
    X_to_M.append(min(distance_modulo_lattice(X_plane, M) for M in M_points))
    X_to_K.append(min(distance_modulo_lattice(X_plane, s * K_point)
                      for s in (-1, 1)))
assert max(X_to_M) < 1e-9
assert min(X_to_K) > 1.0

# Neglected effects, with rough material parameters
reduced_mass, permittivity = 0.25, 10.0
rydberg_eV = const.value("Rydberg constant times hc in eV")
exciton = rydberg_eV * reduced_mass / permittivity**2
varshni_alpha, varshni_beta, temperature = 6.5e-4, 1300.0, 300.0
thermal = varshni_alpha * temperature**2 / (temperature + varshni_beta)
total_error = rounding + exciton + thermal
worst_excess = refitted_excess_range(total_error)[0]
assert worst_excess > 0

hc_eV_nm = const.h * const.c / const.e * 1e9

print("INPUTS (measured gaps are rough)")
for name in stackings:
    print(f"{name}: stacking {stackings[name]}, h = {hexag[name]:.4f}, "
          f"gap = {gaps[name]:.1f} eV")
print(f"rounding error allowed per gap: {rounding:.2f} eV")
print("LINE THROUGH 3C, 6H, 4H")
print(f"mean h: {h_mean:.4f}")
print(f"sum of squared deviations of h: {spread:.4f}")
print(f"mean fitted gap: {E.mean():.2f} eV")
print(f"slope: {slope:.2f} eV per unit h")
print(f"intercept: {intercept:.2f} eV")
print(f"largest residual: {max_residual:.3f} eV")
print("EXTRAPOLATION TO 2H")
for name, weight in zip(fitted, weights):
    print(f"weight of {name} gap: {weight:.4f}")
print(f"extrapolated 2H gap: {predicted:.2f} eV")
print(f"excess over measured 2H gap: {excess:.2f} eV")
print(f"excess relative to measured gap: {100 * excess / E_2H:.0f} %")
print(f"error amplification factor: {amplification:.3f}")
print(f"excess range from rounding: {low:.2f} to {high:.2f} eV")
print(f"error per gap needed to cancel excess: {error_to_cancel:.2f} eV")
print(f"wavelength at extrapolated gap: {hc_eV_nm / predicted:.0f} nm")
print(f"wavelength at measured 2H gap: {hc_eV_nm / E_2H:.0f} nm")
print("SHORTER EXTRAPOLATION AND LAST SLOPE")
print(f"4H gap predicted from 3C and 6H: {inner_4H:.2f} eV")
print(f"rounding error of that prediction: {inner_error:.2f} eV")
print(f"mean slope from 4H to 2H: {last_slope:.2f} eV per unit h")
print(f"rounding error of that slope: {last_slope_error:.2f} eV per unit h")
print("IN-PLANE VALLEY POSITIONS")
print(f"hexagonal lattice constant (rough): {a_hex:.2f} nm")
print(f"length of projected X: {X_lengths[0]:.2f} 1/nm")
print(f"length of M: {np.linalg.norm(M_points[0]):.2f} 1/nm")
print(f"length of K: {K_length:.2f} 1/nm")
print(f"shortest distance from projected X to K: {min(X_to_K):.2f} 1/nm")
print("NEGLECTED EFFECTS (rough parameters)")
print(f"reduced mass: {reduced_mass:.2f} electron masses")
print(f"relative permittivity: {permittivity:.0f}")
print(f"exciton binding energy: {exciton:.3f} eV")
print(f"Varshni alpha: {varshni_alpha:.1e} eV/K, beta: {varshni_beta:.0f} K")
print(f"gap shrinkage from 0 to {temperature:.0f} K: {thermal:.3f} eV")
print(f"sum with rounding, per gap: {total_error:.3f} eV")
print(f"excess left in the worst case: {worst_excess:.2f} eV")
print("tests ok")
```

Printed output:

```
INPUTS (measured gaps are rough)
3C: stacking ABC, h = 0.0000, gap = 2.4 eV
6H: stacking ABCACB, h = 0.3333, gap = 3.0 eV
4H: stacking ABCB, h = 0.5000, gap = 3.3 eV
2H: stacking AB, h = 1.0000, gap = 3.3 eV
rounding error allowed per gap: 0.05 eV
LINE THROUGH 3C, 6H, 4H
mean h: 0.2778
sum of squared deviations of h: 0.1296
mean fitted gap: 2.90 eV
slope: 1.80 eV per unit h
intercept: 2.40 eV
largest residual: 0.000 eV
EXTRAPOLATION TO 2H
weight of 3C gap: -1.2143
weight of 6H gap: 0.6429
weight of 4H gap: 1.5714
extrapolated 2H gap: 4.20 eV
excess over measured 2H gap: 0.90 eV
excess relative to measured gap: 27 %
error amplification factor: 4.429
excess range from rounding: 0.68 to 1.12 eV
error per gap needed to cancel excess: 0.20 eV
wavelength at extrapolated gap: 295 nm
wavelength at measured 2H gap: 376 nm
SHORTER EXTRAPOLATION AND LAST SLOPE
4H gap predicted from 3C and 6H: 3.30 eV
rounding error of that prediction: 0.10 eV
mean slope from 4H to 2H: 0.00 eV per unit h
rounding error of that slope: 0.20 eV per unit h
IN-PLANE VALLEY POSITIONS
hexagonal lattice constant (rough): 0.31 nm
length of projected X: 11.70 1/nm
length of M: 11.70 1/nm
length of K: 13.51 1/nm
shortest distance from projected X to K: 6.76 1/nm
NEGLECTED EFFECTS (rough parameters)
reduced mass: 0.25 electron masses
relative permittivity: 10
exciton binding energy: 0.034 eV
Varshni alpha: 6.5e-04 eV/K, beta: 1300 K
gap shrinkage from 0 to 300 K: 0.037 eV
sum with rounding, per gap: 0.121 eV
excess left in the worst case: 0.37 eV
tests ok
```
